**Fixed-time segregation gettering: residual metal and best temperature**

The program computes the metal fraction \(r\) left in a wafer of thickness \(W\) after a time \(t\) in contact with a gettering layer of thickness \(d\). The result depends on \(\tau=Dt/W^2\) and \(\beta=Sd/W\), where \(D\) is the metal diffusivity and \(S\) the layer-to-wafer segregation coefficient. It asserts that the modal series agrees with a finite-volume model at nine pairs of \(\beta\) and \(\tau\), and that the slope of \(r\) in \(\beta\) equals the derived convolution in two cases. It also asserts a single interior minimum on the example's temperature grid, which moves to the cold edge when \(D\) is frozen and to the hot edge when \(S\) is frozen. For the iron-in-silicon example, with rough diffusivity and a chosen segregation law, the output gives an optimum of 948 K and a residual fraction of 0.036 after 1800 s. The closed strong-segregation estimate gives the same temperature to the nearest kelvin in this example, but its neglected terms of order \(1/\beta\) do not guarantee such close agreement elsewhere. Further output shows the sensitivity to \(S\), \(D\) and time, and the effects of cooling, layer mixing, iron solubility and phosphorus spreading.

## Check in Python

```python
"""Fixed-time segregation gettering: residual metal fraction and best temperature.

Result under test: a wafer (thickness W) exchanges metal with a gettering
layer (thickness d). With tau = D t/W^2 and beta = S d/W the residual is
  r = 1/(1+beta) + sum 2 beta^2 exp(-q^2 tau)/(1+beta+beta^2 q^2),
  tan q = -beta q.
r falls with tau and with beta. Cooling raises beta but lowers tau, so r can
have a minimum at an intermediate temperature. D is the metal diffusivity,
S the layer/wafer segregation coefficient, t the anneal time.
The independent road is a finite-volume model of wafer plus layer.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar

KB = k_joule / charge            # eV/K
WAFER = 180e-4                   # cm
LAYER = 0.4e-4                   # cm
D0, E_M = 1.0e-3, 0.66           # cm2/s, eV: rough values for iron in silicon
S_REF, T_REF, E_S = 1000.0, 1173.0, 1.2   # round model choice
TIME = 1800.0                    # s
T_COLD, T_HOT = 673.0, 1273.0    # K
C_START = 2e10                   # cm^-3
CELLS = 150


def diffusivity(T):
    return D0 * np.exp(-E_M / (KB * T))


def segregation(T):
    return S_REF * np.exp(E_S / KB * (1 / T - 1 / T_REF))


def tau_of(T, time=TIME):
    return diffusivity(T) * time / WAFER**2


def beta_of(T):
    return segregation(T) * LAYER / WAFER


# ---------- finite-volume model, built from the balance equations ----------
def evolve(caps, conds, start, taus):
    """Potentials of a chain of cells at the given dimensionless times."""
    diag = np.zeros(len(caps))
    diag[:-1] += conds
    diag[1:] += conds
    root = np.sqrt(caps)
    lam, vec = eigh_tridiagonal(diag / caps, -conds / (root[:-1] * root[1:]))
    lam = np.maximum(lam, 0.0)
    amp = vec.T @ (root * start)
    modes = np.exp(-np.outer(lam, np.atleast_1d(taus))) * amp[:, None]
    return (vec @ modes) / root[:, None]


def wafer_state(beta, taus, cells=CELLS):
    h = 1.0 / cells
    caps = np.append(np.full(cells, h), beta)
    conds = np.append(np.full(cells - 1, 1 / h), 2 / h)
    start = np.append(np.ones(cells), 0.0)
    return evolve(caps, conds, start, taus)


def residual_fv(beta, tau, cells=CELLS):
    return wafer_state(beta, tau, cells)[:-1, 0].mean()


def best_fv(time=TIME, s_factor=1.0, d_factor=1.0, cells=CELLS):
    def target(T):
        return residual_fv(s_factor * beta_of(T),
                           d_factor * tau_of(T, time), cells)
    found = minimize_scalar(target, bounds=(T_COLD, T_HOT),
                            method="bounded", options={"xatol": 1e-3})
    return found.x, found.fun


# ---------- derived series ----------
def first_roots(beta, count=30):
    def condition(q):
        return np.sin(q) + beta * q * np.cos(q)
    return np.array([brentq(condition, (n - 0.5) * np.pi, n * np.pi,
                            xtol=1e-13) for n in range(1, count + 1)])


def residual_series(beta, tau, slope=False):
    q = first_roots(beta)
    terms = 2 * beta**2 / (1 + beta + beta**2 * q**2) * np.exp(-q**2 * tau)
    if slope:                    # derivative with respect to ln(tau)
        return -np.sum(q**2 * tau * terms)
    return 1 / (1 + beta) + terms.sum()


def best_series(s_factor=1.0):
    def balance(T):
        b, tau, eps = s_factor * beta_of(T), tau_of(T), 1e-4
        by_beta = (residual_series(b * np.exp(eps), tau)
                   - residual_series(b * np.exp(-eps), tau)) / (2 * eps)
        return E_S * by_beta - E_M * residual_series(b, tau, slope=True)
    return brentq(balance, 800.0, 1250.0, xtol=1e-6)


def best_closed(s_factor=1.0):
    """Strong-segregation, one-mode estimate of y = pi^2 tau/4 and T."""
    p = E_S / E_M
    y_ref = np.pi**2 * tau_of(T_REF) / 4
    B = s_factor * beta_of(T_REF) * y_ref**p
    level = np.log(p * np.pi**2 / (8 * B))
    y = brentq(lambda v: (1 - p) * np.log(v) - v - level, 1e-3, 60.0)
    y_infinite = np.pi**2 * D0 * TIME / (4 * WAFER**2)
    return E_M / (KB * np.log(y_infinite / y)), y, B


# Test: series against finite volumes, and the metal balance
worst = 0.0
for b in (0.5, 5.0, 50.0):
    for tau in (0.05, 0.5, 2.0):
        state = wafer_state(b, tau)[:, 0]
        worst = max(worst, abs(state[:-1].mean() - residual_series(b, tau)))
        assert abs(state[:-1].mean() + b * state[-1] - 1) < 1e-8
assert worst < 2e-4              # mesh error of second order in cell width

# Test: slope in beta equals minus the convolution of interface histories
nodes, weights = np.polynomial.legendre.leggauss(300)
for b, tau in ((2.0, 0.3), (35.0, 1.7)):
    v = 0.5 * np.sqrt(tau) * (nodes + 1)
    w = 0.5 * np.sqrt(tau) * weights
    early = wafer_state(b, v**2)
    late = wafer_state(b, tau - v**2)
    rise = 2 * CELLS * (early[-2] - early[-1]) / b
    convolution = np.sum(w * 2 * v * rise * late[-1])
    step = 1e-3 * b
    slope = (residual_series(b + step, tau)
             - residual_series(b - step, tau)) / (2 * step)
    assert slope < 0 and abs(slope + convolution) < 3e-3 * abs(slope)

# Test: interior minimum, single valley, floors and edge criterion
T_best, r_best = best_fv()
grid = np.linspace(T_COLD, T_HOT, 41)
r_grid = np.array([residual_fv(beta_of(T), tau_of(T)) for T in grid])
signs = np.sign(np.diff(r_grid))
assert signs[0] < 0 < signs[-1] and np.count_nonzero(np.diff(signs)) == 1
floor_eq = 1 / (1 + beta_of(grid))
floor_kin = 1 - 2 * np.sqrt(tau_of(grid) / np.pi)
assert np.all(r_grid > np.maximum(floor_eq, floor_kin) - 2e-4)
assert r_best < min(floor_kin[0], floor_eq[-1])

# Test: stationarity root and closed estimate against direct minimization
T_series = best_series()
T_closed, y_closed, B_closed = best_closed()
assert abs(T_series - T_best) < 0.5
assert abs(T_closed - T_best) < 10.0
T_strong = best_fv(s_factor=100.0)[0]
T_strong_closed = best_closed(100.0)[0]
assert abs(T_strong_closed - T_strong) < 1.5


def unfinished_ratio(T, s_factor=1.0):
    b = s_factor * beta_of(T)
    return residual_series(b, tau_of(T)) * (1 + b) - 1


ratio = unfinished_ratio(T_best)
ratio_rule = E_S / E_M / (np.pi**2 * tau_of(T_best) / 4)
assert abs(ratio / ratio_rule - 1) < 0.20    # corrections of order 1/beta
ratio_strong = unfinished_ratio(T_strong, 100.0)
rule_strong = E_S / E_M / (np.pi**2 * tau_of(T_strong) / 4)
assert abs(ratio_strong / rule_strong - 1) < 0.04

# Test: remove either cause and the interior optimum disappears
frozen_D = np.array([residual_fv(beta_of(T), tau_of(T_best)) for T in grid])
frozen_S = np.array([residual_fv(beta_of(T_best), tau_of(T)) for T in grid])
assert np.all(np.diff(frozen_D) > 0)
assert np.all(np.diff(frozen_S) < 1e-9) and frozen_S[0] - frozen_S[-1] > 0.1
# Test: very long and very short anneals push the optimum to the edges
long_run = [residual_fv(beta_of(T), tau_of(T, 1e6)) for T in grid]
short_run = [residual_fv(beta_of(T), tau_of(T, 0.5)) for T in grid]
assert np.argmin(long_run) == 0 and np.argmin(short_run) == len(grid) - 1

times = (300.0, 1800.0, 10800.0)
by_time = [best_fv(time=t) for t in times]
assert by_time[0][0] > by_time[1][0] > by_time[2][0]
assert by_time[0][1] > by_time[1][1] > by_time[2][1]
T_coarse, r_coarse = best_fv(cells=CELLS // 2)
assert abs(T_coarse - T_best) < 0.5


# ---------- neglected effects ----------
def cool_down(rate, steps, T_end=500.0):
    """Continue from the end of the best anneal while cooling at rate K/s."""
    h = 1.0 / CELLS
    state = wafer_state(beta_of(T_best), tau_of(T_best))[:, 0]
    state[-1] *= beta_of(T_best)             # last entry: layer content
    caps = np.append(np.full(CELLS, h), 1.0)
    conds = np.append(np.full(CELLS - 1, 1 / h), 2 / h)
    diag = np.zeros(CELLS + 1)
    diag[:-1] += conds
    diag[1:] += conds
    dt = (T_best - T_end) / rate / steps
    for n in range(steps):
        T = T_best - rate * dt * (n + 0.5)
        g = dt * diffusivity(T) / WAFER**2
        scale = np.append(np.ones(CELLS), 1 / beta_of(T))
        band = np.zeros((3, CELLS + 1))
        band[0, 1:] = -g * conds * scale[1:]
        band[1] = caps + g * diag * scale
        band[2, :-1] = -g * conds * scale[:-1]
        state = solve_banded((1, 1), band, caps * state)
    return state[:-1].mean()


FAST, SLOW = 5.0, 5.0 / 60.0                 # K/s
r_fast, r_slow = cool_down(FAST, 2000), cool_down(SLOW, 2000)
assert abs(cool_down(FAST, 1000) / r_fast - 1) < 0.02
assert abs(cool_down(SLOW, 1000) / r_slow - 1) < 0.02
assert r_slow < r_fast < r_best

# Layer resolved in depth, metal moving there with effective diffusivity D/S
sub = 20
h, thin = 1.0 / CELLS, LAYER / WAFER / sub
b_best = beta_of(T_best)
caps = np.append(np.full(CELLS, h), np.full(sub, b_best / sub))
conds = np.concatenate((np.full(CELLS - 1, 1 / h), [2 / (h + thin)],
                        np.full(sub - 1, 1 / thin)))
start = np.append(np.ones(CELLS), np.zeros(sub))
r_resolved = evolve(caps, conds, start, tau_of(T_best))[:CELLS, 0].mean()
layer_time = LAYER**2 * segregation(T_best) / diffusivity(T_best)

SOL0, E_SOL = 8e25, 2.86                     # rough iron solubility law
solubility = SOL0 * np.exp(-E_SOL / (KB * T_best))
T_solubility = E_SOL / (KB * np.log(SOL0 / C_START))
assert solubility > C_START


def phosphorus_spread(T):                    # nm, rough intrinsic diffusivity
    return 1e7 * np.sqrt(4.0 * np.exp(-3.7 / (KB * T)) * TIME)


layer_load = C_START * (1 - r_best) * WAFER / LAYER

print(f"wafer {WAFER*1e4:.0f} um, layer {LAYER*1e4:.1f} um, time {TIME:.0f} s")
print(f"D0 {D0:.1e} cm2/s, Em {E_M:.2f} eV (rough, iron in silicon)")
print(f"S {S_REF:.0f} at {T_REF:.0f} K, Es {E_S:.2f} eV (model choice)")
print(f"initial iron {C_START:.1e} cm^-3")
print("T(K) | D(cm2/s) | S | tau | beta | r_equilibrium | r | uptake/eq.uptake")
for T in sorted([673., 773., 873., 973., 1073., 1173., 1273., T_best]):
    b, tau = beta_of(T), tau_of(T)
    r, req = residual_fv(b, tau), 1 / (1 + b)
    print(f"{T:.1f} | {diffusivity(T):.2e} | {segregation(T):.3g} | {tau:.3f}"
          f" | {b:.4g} | {req:.3g} | {r:.4f} | {(1-r)/(1-req):.4f}")
print(f"best temperature, direct minimum: {T_best:.1f} K"
      f" = {T_best-273.15:.1f} C")
print(f"residual fraction at best temperature: {r_best:.4f}")
print(f"best temperature, series stationarity: {T_series:.1f} K")
print(f"best temperature, closed estimate: {T_closed:.1f} K")
print(f"closed estimate: p {E_S/E_M:.3f}, B {B_closed:.1f}, y {y_closed:.3f}")
print(f"unfinished/equilibrium part: {ratio:.3f}, rule p/y {ratio_rule:.3f}")
print(f"S x100: best {T_strong:.1f} K, closed {T_strong_closed:.1f} K")
print(f"S x100: unfinished ratio {ratio_strong:.3f}, rule {rule_strong:.3f}")
print(f"largest series/finite-volume difference in r: {worst:.1e}")
print(f"mesh {CELLS//2} to {CELLS} cells: shift {T_best-T_coarse:.3f} K,"
      f" {r_best-r_coarse:.1e} in r")
print(f"edge floors: cold {floor_kin[0]:.3f}, hot {floor_eq[-1]:.3f}")
for t, (T, r) in zip(times, by_time):
    print(f"time {t:.0f} s: best {T:.1f} K, residual {r:.4f}")
for name, sf, df in (("S/3", 1/3, 1), ("S x3", 3, 1),
                     ("D/2", 1, 0.5), ("D x2", 1, 2)):
    T, r = best_fv(s_factor=sf, d_factor=df)
    print(f"sensitivity {name}: best {T:.1f} K, residual {r:.4f}")
print(f"after cooling to 500 K at {FAST:.0f} K/s: residual {r_fast:.4f}")
print(f"after cooling to 500 K at {SLOW*60:.0f} K/min: residual {r_slow:.2e}")
print(f"slow cooling lasts {(T_best-500)/SLOW:.0f} s")
print(f"layer mixing time {layer_time:.1f} s, residual with depth-resolved"
      f" layer {r_resolved:.4f}")
print(f"rough iron solubility at best temperature: {solubility:.1e} cm^-3")
print(f"initial iron reaches solubility at {T_solubility:.0f} K (rough)")
print(f"rough phosphorus spread: {phosphorus_spread(T_best):.2f} nm at best"
      f" temperature, {phosphorus_spread(T_HOT):.0f} nm at {T_HOT:.0f} K")
print(f"iron concentration in layer: {layer_load:.1e} cm^-3")
print("all good")
```

Running it gives:

```
wafer 180 um, layer 0.4 um, time 1800 s
D0 1.0e-03 cm2/s, Em 0.66 eV (rough, iron in silicon)
S 1000 at 1173 K, Es 1.20 eV (model choice)
initial iron 2.0e+10 cm^-3
T(K) | D(cm2/s) | S | tau | beta | r_equilibrium | r | uptake/eq.uptake
673.0 | 1.14e-08 | 6.77e+06 | 0.063 | 1.504e+04 | 6.65e-05 | 0.7158 | 0.2842
773.0 | 4.98e-08 | 4.66e+05 | 0.276 | 1034 | 0.000966 | 0.4102 | 0.5904
873.0 | 1.55e-07 | 5.91e+04 | 0.860 | 131.4 | 0.00755 | 0.1025 | 0.9044
948.2 | 3.10e-07 | 1.67e+04 | 1.724 | 37.11 | 0.0262 | 0.0364 | 0.9896
973.0 | 3.81e-07 | 1.15e+04 | 2.119 | 25.5 | 0.0377 | 0.0412 | 0.9963
1073.0 | 7.94e-07 | 3.02e+03 | 4.413 | 6.719 | 0.13 | 0.1296 | 1.0000
1173.0 | 1.46e-06 | 1e+03 | 8.110 | 2.222 | 0.31 | 0.3103 | 1.0000
1273.0 | 2.44e-06 | 394 | 13.546 | 0.8745 | 0.533 | 0.5335 | 1.0000
best temperature, direct minimum: 948.2 K = 675.0 C
residual fraction at best temperature: 0.0364
best temperature, series stationarity: 948.2 K
best temperature, closed estimate: 948.1 K
closed estimate: p 1.818, B 516.1, y 4.254
unfinished/equilibrium part: 0.387, rule p/y 0.427
S x100: best 1033.8 K, closed 1033.9 K
S x100: unfinished ratio 0.218, rule 0.219
largest series/finite-volume difference in r: 1.4e-05
mesh 75 to 150 cells: shift -0.003 K, -1.5e-06 in r
edge floors: cold 0.716, hot 0.533
time 300 s: best 1082.5 K, residual 0.2183
time 1800 s: best 948.2 K, residual 0.0364
time 10800 s: best 818.3 K, residual 0.0033
sensitivity S/3: best 921.9 K, residual 0.0730
sensitivity S x3: best 971.9 K, residual 0.0169
sensitivity D/2: best 1001.0 K, residual 0.0802
sensitivity D x2: best 896.1 K, residual 0.0151
after cooling to 500 K at 5 K/s: residual 0.0330
after cooling to 500 K at 5 K/min: residual 6.16e-03
slow cooling lasts 5378 s
layer mixing time 86.1 s, residual with depth-resolved layer 0.0365
rough iron solubility at best temperature: 5.0e+10 cm^-3
initial iron reaches solubility at 924 K (rough)
rough phosphorus spread: 0.12 nm at best temperature, 40 nm at 1273 K
iron concentration in layer: 8.7e+12 cm^-3
all good
```
